\section*{Steady carrier escape from an irradiated oxide with bimolecular recombination, part 1}

(Sections cited here and not found follow in the second part.)

\section{The rate model and its steady state}

\subsection{Definitions and conventions}

An oxide layer of thickness $L$ lies between two electrodes and is irradiated uniformly and continuously. The following symbols are used.

\begin{itemize}
\item $n$ and $p$ are the densities of mobile electrons and mobile holes, averaged over the thickness of the layer.
\item $G$ is the number of electron--hole pairs supplied per unit volume and time. A pair counts only if its two members have escaped from each other after the ionizing event. Pairs lost at once, by geminate recombination, are already left out of $G$.
\item $R$ is the bimolecular coefficient: electrons and holes of different pairs recombine at the rate $Rnp$ per unit volume.
\item $\tau_e$ and $\tau_h$ are the sweep-out times. Electrons leave through the anode at the rate $n/\tau_e$ per unit volume, and holes leave through the cathode at the rate $p/\tau_h$. When the two times are equal, both are called $\tau$.
\end{itemize}

All these quantities are positive, except that a density may be zero. The balance equations are
\begin{align}
\frac{dn}{dt}&=G-\frac{n}{\tau_e}-Rnp, \label{eq:n}\\
\frac{dp}{dt}&=G-\frac{p}{\tau_h}-Rnp. \label{eq:p}
\end{align}
Each recombination event removes one electron and one hole, so the same term $Rnp$ stands in both lines.

Three assumptions are built into these equations. The average of the local product of densities is replaced by the product of the averages. The applied field, and with it $\tau_e$, $\tau_h$, $G$ and $R$, does not respond to the carriers. Capture in traps is left out. The first two assumptions are examined in the second half, where the size of the third is also estimated.

The escaping fraction is the rate at which carriers of one sign leave, divided by the rate at which pairs are supplied:
\begin{equation}
f=\frac{n/\tau_e}{G}. \label{eq:fdef}
\end{equation}
In a steady state the left sides of \eqref{eq:n} and \eqref{eq:p} vanish. Subtracting the two equations then gives $n/\tau_e=p/\tau_h$, so the definition gives the same number for holes. The strength of recombination is measured by the dimensionless number
\begin{equation}
s=\sqrt{GR\,\tau_e\tau_h},\qquad\text{or } s=\tau\sqrt{GR}\ \text{ for equal times}. \label{eq:s}
\end{equation}

\subsection{When the two densities are equal}

\paragraph{Lemma 1.} If $\tau_e=\tau_h=\tau$, the difference $n-p$ decays as $e^{-t/\tau}$. If $\tau_e\neq\tau_h$, the steady densities are unequal.

\paragraph{Proof.} Subtract \eqref{eq:p} from \eqref{eq:n}. The supply and recombination terms cancel. For equal times there remains
\begin{equation}
\frac{d(n-p)}{dt}=-\frac{n-p}{\tau},
\end{equation}
whose solution is $n-p=(n-p)_{t=0}\,e^{-t/\tau}$. For unequal times the steady condition $n/\tau_e=p/\tau_h$ gives $n/p=\tau_e/\tau_h\neq1$. Both densities are nonzero here, because $G>0$ rules out $n=p=0$. $\square$

Equal steady densities are therefore a consequence of equal sweep-out times, and they cannot be assumed independently. The carrier that leaves more slowly is present at the higher density.

\subsection{The main theorem}

\paragraph{Theorem 1.} Let $\tau_e=\tau_h=\tau$ and $n=p$ at the start. Then:

(a) there is one non-negative steady density, and its escaping fraction is
\begin{equation}
f=\frac{2}{1+\sqrt{1+4GR\tau^2}}; \label{eq:main}
\end{equation}

(b) the density tends to this steady value from any non-negative starting value, and the last stage of the approach has the decay rate
\begin{equation}
\lambda=\sqrt{\frac{1}{\tau^2}+4GR}; \label{eq:lambda}
\end{equation}

(c) for every $s=\tau\sqrt{GR}>0$,
\begin{equation}
\frac1s-\frac{1}{2s^2}<f<\frac1s-\frac1{2s^2}+\frac1{8s^3}, \label{eq:bounds}
\end{equation}
so that at high dose rate, $s\gg1$,
\begin{equation}
f\longrightarrow\frac{1}{\tau\sqrt{GR}}. \label{eq:limit}
\end{equation}

\paragraph{Proof of (a).} With $n=p$ and equal times, both balance equations become
\begin{equation}
\frac{dn}{dt}=G-\frac n\tau-Rn^2. \label{eq:single}
\end{equation}
In the steady state the left side is zero. Definition \eqref{eq:fdef} gives $n=G\tau f$. Inserting this and dividing by $G$,
\begin{equation}
0=1-f-GR\tau^2f^2,\qquad\text{that is}\qquad s^2f^2+f-1=0. \label{eq:quad}
\end{equation}
The quadratic formula gives
\begin{equation}
f=\frac{-1\pm\sqrt{1+4s^2}}{2s^2}.
\end{equation}
The lower sign makes $f$ negative, which would mean a negative density. The upper sign gives a positive value, because $\sqrt{1+4s^2}>1$. Multiply its numerator and denominator by $\sqrt{1+4s^2}+1$:
\begin{equation}
f=\frac{(1+4s^2)-1}{2s^2\left(1+\sqrt{1+4s^2}\right)}
=\frac{2}{1+\sqrt{1+4s^2}}. \label{eq:rational}
\end{equation}
This is \eqref{eq:main}. $\square$

\paragraph{Proof of (b).} Let $n_s=G\tau f$ be the steady density. The right side of \eqref{eq:single} is a quadratic in $n$ with leading coefficient $-R$ and one root $n_s$. The sum of its roots is $-1/(R\tau)$, so the other root is $-a$ with
\begin{equation}
a=n_s+\frac1{R\tau}>0.
\end{equation}
Hence
\begin{equation}
\frac{dn}{dt}=R\,(n_s-n)(n+a). \label{eq:factored}
\end{equation}
Consider the ratio $q=(n_s-n)/(n+a)$. By the quotient rule,
\begin{equation}
\frac{dq}{dt}=\frac{-(n+a)-(n_s-n)}{(n+a)^2}\,\frac{dn}{dt}
=-\frac{n_s+a}{(n+a)^2}\,R\,(n_s-n)(n+a)=-R(n_s+a)\,q .
\end{equation}
So $q$ decays exponentially at the rate $R(n_s+a)=2Rn_s+1/\tau$. The positive root of \eqref{eq:single} is
\begin{equation}
n_s=\frac{-1/\tau+\sqrt{1/\tau^2+4GR}}{2R},
\end{equation}
and therefore $2Rn_s+1/\tau=\sqrt{1/\tau^2+4GR}=\lambda$. Since $q\to0$, the density tends to $n_s$. Near the end $n+a$ is practically constant, and $n_s-n$ itself decays at the rate $\lambda$. $\square$

\paragraph{Proof of (c).} For $s>0$,
\begin{equation}
2s<\sqrt{1+4s^2}<2s+\frac1{4s}. \label{eq:sqrtbounds}
\end{equation}
The left inequality follows by squaring. The right one does too, because the square of its right side is $4s^2+1+1/(16s^2)$. Insert these bounds into the form $f=(\sqrt{1+4s^2}-1)/(2s^2)$. The lower bound becomes $(2s-1)/(2s^2)=1/s-1/(2s^2)$. The upper bound is larger than this by $1/(4s)$ divided by $2s^2$, which is $1/(8s^3)$. This proves \eqref{eq:bounds}. Multiplying \eqref{eq:bounds} by $s$ shows that $fs\to1$ as $s\to\infty$, which is \eqref{eq:limit}. $\square$

\subsection{Meaning of the result}

Equation \eqref{eq:quad} can be written as
\begin{equation}
f=\frac{1}{1+GR\tau^2f}=\frac{1/\tau}{1/\tau+Rn}. \label{eq:hazard}
\end{equation}
The first form follows from $f(1+s^2f)=1$, and the second uses $G\tau f=n$. A carrier faces two competing risks: it is swept out with probability $1/\tau$ per unit time, and it recombines with probability $Rn$ per unit time. The escaping fraction is the share of the first risk in the total. The density that sets the second risk is itself limited by recombination, and this feedback produces the square root.

At low dose rate, \eqref{eq:quad} in the form $f=1-s^2f^2$ together with $f<1$ gives $f>1-s^2$. Putting $f\approx1$ on the right side gives the leading behaviour
\begin{equation}
f\approx1-GR\tau^2,\qquad GR\tau^2\ll1. \label{eq:low}
\end{equation}
The loss is proportional to $G$, because each carrier meets partners whose density is proportional to $G$.

At high dose rate, sweep-out hardly affects the density. Supply and recombination balance, $G\approx Rn^2$, so $n\approx\sqrt{G/R}$. The escape rate per unit volume is then
\begin{equation}
Gf\approx\frac1\tau\sqrt{\frac GR}. \label{eq:flux}
\end{equation}
The fraction falls as $G^{-1/2}$ while the number of escaping carriers still rises as $G^{1/2}$. The condition for this regime is that recombination, at the rate $Rn\approx\sqrt{GR}$ per carrier, is much faster than sweep-out at the rate $1/\tau$. This is the condition $s\gg1$.

The square-root law is approached slowly. From \eqref{eq:rational}, the ratio of the limiting expression to the full one is
\begin{equation}
\frac{1/s}{f}=\frac{1+\sqrt{1+4s^2}}{2s}.
\end{equation}
With \eqref{eq:sqrtbounds}, the excess of the limiting expression, relative to $f$, lies between $1/(2s)$ and $1/(2s)+1/(8s^2)$. An excess of about 5\% thus needs $s\approx10$, or $GR\tau^2\approx100$.

The local exponent shows the same approach. Differentiate \eqref{eq:quad} with respect to $\ln G$ at fixed $R$ and $\tau$. Since $s^2\propto G$, the derivative of $s^2$ is $s^2$ itself, and
\begin{equation}
s^2f^2+\left(2s^2f+1\right)\frac{df}{d\ln G}=0.
\end{equation}
Divide by $f$, solve for the logarithmic derivative, and use $s^2f^2=1-f$:
\begin{equation}
\frac{d\ln f}{d\ln G}=-\frac{s^2f^2}{f+2s^2f^2}=-\frac{1-f}{2-f}. \label{eq:slope}
\end{equation}
The exponent goes from $0$ at $f=1$ to $-1/2$ as $f\to0$. When half of the pairs escape it is $-1/3$.

\subsection{Unequal sweep-out times}

In an oxide in which electrons move much faster than holes, the premise of equal times fails. The formula survives with a changed meaning of $\tau$.

\paragraph{Theorem 2.} For any positive $\tau_e$ and $\tau_h$, equations \eqref{eq:n} and \eqref{eq:p} have one non-negative steady state. It is locally stable, and
\begin{equation}
f=\frac{2}{1+\sqrt{1+4GR\,\tau_e\tau_h}},\qquad n=Gf\tau_e,\qquad p=Gf\tau_h. \label{eq:unequal}
\end{equation}

\paragraph{Proof.} In the steady state $n/\tau_e=p/\tau_h=Gf$, which gives the two densities. Their product is $np=G^2f^2\tau_e\tau_h$. Inserting it in \eqref{eq:n} and dividing by $G$,
\begin{equation}
0=1-f-GR\,\tau_e\tau_h\,f^2 .
\end{equation}
This is \eqref{eq:quad} with $s^2=GR\tau_e\tau_h$, and it has the same single positive root.

For stability, let $\delta n$ and $\delta p$ be small deviations. To first order the change of $Rnp$ is $R(p\,\delta n+n\,\delta p)$, so
\begin{equation}
\frac{d}{dt}\begin{pmatrix}\delta n\\ \delta p\end{pmatrix}
=-\begin{pmatrix}1/\tau_e+Rp & Rn\\ Rp & 1/\tau_h+Rn\end{pmatrix}
\begin{pmatrix}\delta n\\ \delta p\end{pmatrix}.
\end{equation}
The matrix after the minus sign has the trace $T=1/\tau_e+1/\tau_h+Rn+Rp$ and the determinant
\begin{equation}
D=\left(\frac1{\tau_e}+Rp\right)\left(\frac1{\tau_h}+Rn\right)-R^2np
=\frac1{\tau_e\tau_h}+\frac{Rn}{\tau_e}+\frac{Rp}{\tau_h}. \label{eq:det}
\end{equation}
Both are positive, so both eigenvalues have positive real parts, and with the minus sign all small deviations decay. $\square$

The effective sweep-out time is the geometric mean $\sqrt{\tau_e\tau_h}$. The reason can be seen from the electron's side. In the steady state an electron stays in the layer for the mean time $n/G=f\tau_e$, and the density of holes that it meets is $p=Gf\tau_h$. The recombining fraction is $R$ times the product of the two, $1-f=GR\,\tau_e\tau_h f^2$, so the sweep-out times enter only through their product. A carrier that leaves very quickly can still recombine appreciably if its partners linger.

When the eigenvalues of the matrix are far apart, the larger one is close to their sum $T$. The smaller one, which sets the time needed to reach the steady state from a general start, is then close to $D/T$. For equal times the eigenvalues are $1/\tau$ and $\lambda$. The slower one belongs to $n-p$ and is absent when $n=p$ at the start, as in Theorem 1; from any other start each density approaches its steady value, in the last stage, at the rate $1/\tau$, while the sum $n+p$ feels $n-p$ only at second order and settles faster.

\section{From the rate model to an oxide layer}

\subsection{Symbols and results carried over}

The supply of separated pairs is $G$, the recombination rate is $Rnp$, and the sweep-out times are $\tau_e$ and $\tau_h$. With $s^2=GR\tau_e\tau_h$, the steady escaping fraction is
\begin{equation}
f=\frac{2}{1+\sqrt{1+4s^2}},\qquad s^2f^2=1-f, \label{eq:recall}
\end{equation}
with densities $n=Gf\tau_e$ and $p=Gf\tau_h$. For $s\gg1$ it tends to $1/s$. This is called the averaged model below. It remains to connect the sweep-out times with drift, to find what averaging costs, and to include the field of the carriers.

The averaged model has a single, locally stable steady state, whose escaping fraction depends only on $s^2=GR\tau_e\tau_h$ and tends to $1/s$ at high dose rate. What remains is to connect the sweep-out times with drift, to find what averaging costs, and to include the field of the carriers.
